**Surface recombination velocity and the open-circuit voltage of a silicon cell**

For a slow surface that takes all the recombination in low injection, Voc = (kT/q) ln[G N/(S ni²)], so a tenfold rise in S costs (kT/q) ln 10, or 59.5 mV at 300 K. Here G is the pair-generating photon flux, N the donor density, S the surface recombination velocity and ni the intrinsic carrier density. The program solves trap kinetics and carrier transport numerically and asserts that the weak-light, slow-surface limit agrees with this law. It also asserts the diffusion correction, the local slope with competing recombination, the doubling of the loss in high injection and the space-charge relation for a charged oxide. In the worked cell, S rises from 100 to 1000 cm/s, and the traps' own charge is neglected throughout. The output shows a loss of 63.4 mV with finite injection alone, and 51.5 mV once diffusion, emitter recombination and an idealized bulk lifetime of 1 ms, longer than Auger recombination allows at this doping, are included. Adding fixed oxide charge at the same low-injection S gives 50.0 mV.

## Program and output

```python
"""Open-circuit voltage of a silicon cell limited by surface recombination.

Result under test: for a slow surface in low injection that takes all the
recombination, Voc = (kT/q) ln(G N / (S ni^2)), so that a tenfold rise of S
costs (kT/q) ln 10.
G: pair-generating photon flux (cm^-2 s^-1), N: donor density (cm^-3),
S: surface recombination velocity (cm/s), ni: intrinsic density (cm^-3).
The oxidized, illuminated surface is at x = 0, the p+ junction at x = W.
An independent transport solution (shooting) is compared with the formulas.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

q = const.e
T = 300.0
VT = const.k * T / q                 # thermal voltage, V
NI = 1.0e10                          # intrinsic density, cm^-3
BAND = 3.0e19                        # effective density of each band, cm^-3
DONORS = 3.0e16                      # cm^-3
W = 150e-4                           # thickness, cm
DEPTH = 20e-4                        # decay length of generation, cm
CURRENT = 40e-3                      # photocurrent density, A/cm^2
FLUX = CURRENT / q                   # cm^-2 s^-1
D_HOLE, D_ELECTRON = 12.0, 28.0      # cm^2/s
LIFETIME = 1e-3                      # bulk lifetime, s
EMITTER_J0 = 10e-15                  # emitter saturation current, A/cm^2
CAPTURE = 1e-15 * 1e7                # cross section * thermal speed, cm^3/s
TRAPS = (1e10, 1e11)                 # interface traps, cm^-2
OXIDE_CHARGE = 1e11                  # positive fixed charges, cm^-2
EPS = 11.7 * const.epsilon_0 / 100   # permittivity of silicon, F/cm
FLAT = dict(d_hole=1e9, d_electron=1e9)   # diffusion so fast that profile is flat


def voltage(excess, donors=DONORS):
    """Quasi-Fermi splitting in volts from the carrier product."""
    return VT * math.log((donors + excess) * (NI**2 / donors + excess) / NI**2)


def occupation(n, p):
    """Steady electron occupation of midgap traps, equal capture coefficients."""
    return (n + NI) / (n + p + 2 * NI)


def trap_rate(n, p, traps):
    """Net hole capture per unit area."""
    f = occupation(n, p)
    return CAPTURE * traps * (p * f - NI * (1 - f))


def trap_surface(traps, donors=DONORS):
    return lambda dp: trap_rate(donors + dp, NI**2 / donors + dp, traps)


def linear_surface(velocity):
    return lambda dp: velocity * dp


def junction_excess(surface, flux=FLUX, donors=DONORS, d_hole=D_HOLE,
                    d_electron=D_ELECTRON, lifetime=math.inf, emitter=0.0):
    """Solve transport at open circuit; return excess holes at the junction."""
    steps = 300
    h = W / steps
    peak = flux / (DEPTH * (1 - math.exp(-W / DEPTH)))

    def slopes(x, dp, inward):
        # inward is the hole flux directed toward the illuminated surface
        pos = max(dp, 0.0)
        d_amb = (donors + 2 * pos) / ((donors + pos) / d_hole + pos / d_electron)
        return inward / d_amb, dp / lifetime - peak * math.exp(-x / DEPTH)

    def march(start):
        dp, inward = start, surface(start)
        for i in range(steps):
            x = i * h
            a1, b1 = slopes(x, dp, inward)
            a2, b2 = slopes(x + h / 2, dp + h * a1 / 2, inward + h * b1 / 2)
            a3, b3 = slopes(x + h / 2, dp + h * a2 / 2, inward + h * b2 / 2)
            a4, b4 = slopes(x + h, dp + h * a3, inward + h * b3)
            dp += h * (a1 + 2 * a2 + 2 * a3 + a4) / 6
            inward += h * (b1 + 2 * b2 + 2 * b3 + b4) / 6
        return dp, inward

    def imbalance(log_start):
        dp, inward = march(math.exp(log_start))
        pos = max(dp, 0.0)
        return inward + emitter / q * pos * (donors + pos) / NI**2

    root = brentq(imbalance, math.log(1e8), math.log(1e19), xtol=1e-12)
    return march(math.exp(root))[0]


def drop(first, second, **options):
    """Loss of open-circuit voltage in mV from the first to the second surface."""
    donors = options.get("donors", DONORS)
    return 1e3 * (voltage(junction_excess(first, **options), donors)
                  - voltage(junction_excess(second, **options), donors))


velocities = [CAPTURE * t for t in TRAPS]
decade = 1e3 * VT * math.log(10)

# Trap kinetics: both carriers are captured at one rate, which is S*dp when dp << N
for dp in (1e13, 1e15, 1e17):
    n, p = DONORS + dp, NI**2 / DONORS + dp
    f = occupation(n, p)
    electron_rate = CAPTURE * TRAPS[0] * (n * (1 - f) - NI * f)
    assert math.isclose(electron_rate, trap_rate(n, p, TRAPS[0]), rel_tol=1e-8)
    closed = velocities[0] * (n * p - NI**2) / (n + p + 2 * NI)
    assert math.isclose(electron_rate, closed, rel_tol=1e-8)
assert abs(trap_surface(TRAPS[0])(1e13) / (velocities[0] * 1e13) - 1) < 1e-3

# The limiting law, from traps and transport: weak light, slow surface
weak = 1e-4 * FLUX
limit_drop = drop(trap_surface(1e8), trap_surface(1e9), flux=weak)
assert abs(limit_drop - decade) < 0.15
limit_voltage = voltage(junction_excess(trap_surface(1e8), flux=weak))
assert abs(limit_voltage - VT * math.log(weak * DONORS / (CAPTURE * 1e8 * NI**2))) < 2e-4

# Diffusion adds (mean generation depth)/D to 1/S
norm = quad(lambda x: math.exp(-x / DEPTH), 0, W)[0]
mean_depth = quad(lambda x: x * math.exp(-x / DEPTH), 0, W)[0] / norm
for s in (100.0, 1e3, 1e5):
    solved = junction_excess(linear_surface(s), d_electron=D_HOLE)
    assert math.isclose(solved, FLUX * (1 / s + mean_depth / D_HOLE), rel_tol=1e-5)
fast_drop = drop(linear_surface(1e5), linear_surface(1e6))
assert fast_drop < 0.1 * decade

# Local slope with a competing bulk loss and finite injection
s, tau, step = 200.0, 1e-4, 0.01
slope = drop(linear_surface(s * math.exp(-step)), linear_surface(s * math.exp(step)),
             lifetime=tau, **FLAT) / (2 * step) * math.log(10)
dp = FLUX / (s + W / tau)
slope_formula = decade * s / (s + W / tau) * (DONORS + 2 * dp) / (DONORS + dp)
assert math.isclose(slope, slope_formula, rel_tol=1e-3)

# High injection: both carriers respond, the loss doubles
light = 1e13
high_drop = drop(trap_surface(TRAPS[0], light), trap_surface(TRAPS[1], light),
                 donors=light, **FLAT)
assert abs(high_drop / (2 * decade) - 1) < 0.01


# Fermi-Dirac check of the logarithmic voltage, and the shift of each level
def reduced_level(density):
    """Quasi-Fermi level above the band edge in kT, from the occupation integral."""
    def filled(eta):
        value = quad(lambda t: 2 * t * t / (1 + math.exp(t * t - eta)), 0, 8,
                     epsabs=0, epsrel=1e-10)[0]
        return BAND * 2 / math.sqrt(math.pi) * value
    return brentq(lambda eta: math.log(filled(eta) / density), -25, 5, xtol=1e-12)


trap_pair = [trap_surface(t) for t in TRAPS]
excess = [junction_excess(r, **FLAT) for r in trap_pair]
gap = VT * math.log(BAND**2 / NI**2)
electron_level = [VT * reduced_level(DONORS + d) for d in excess]
hole_level = [VT * reduced_level(NI**2 / DONORS + d) for d in excess]
degeneracy = max(abs(gap + a + b - voltage(d))
                 for a, b, d in zip(electron_level, hole_level, excess))
assert degeneracy < 5e-5
electron_shift = 1e3 * (electron_level[0] - electron_level[1])
hole_shift = 1e3 * (hole_level[0] - hole_level[1])
assert hole_shift > 10 * electron_shift


# Fixed oxide charge: accumulation layer at the surface
def bending(dp):
    """Surface band bending in kT that balances the fixed charge."""
    n, p = DONORS + dp, dp

    def excess_charge(u):
        energy = n * math.expm1(u) + p * math.expm1(-u) - DONORS * u
        return math.sqrt(2 * EPS * q * VT * max(energy, 0.0)) - q * OXIDE_CHARGE
    return brentq(excess_charge, 0.0, 12.0, xtol=1e-13)


# Direct integration of the Poisson equation gives back the fixed charge
dp = 2.5e15
n, p, u_surface = DONORS + dp, dp, bending(dp)
screening = math.sqrt(EPS * VT / (q * (n + p)))


def reach(x, y):
    return y[0] - u_surface


reach.terminal = True
poisson = solve_ivp(lambda x, y: [y[1], (n * math.exp(y[0]) - p * math.exp(-y[0])
                                       - DONORS) / (n + p)],
                    (0, 30), [1e-3, 1e-3], events=reach, rtol=1e-9, atol=1e-12)
assert len(poisson.t_events[0]) == 1
charge = EPS * VT * poisson.y_events[0][0][1] / screening / q
assert math.isclose(charge, OXIDE_CHARGE, rel_tol=1e-3)

shield = math.exp(bending(0.0))


def charged_surface(traps):
    """Traps scaled so that the low-injection S equals that without charge."""
    def rate(dp):
        u = bending(dp)
        return trap_rate((DONORS + dp) * math.exp(u),
                         (NI**2 / DONORS + dp) * math.exp(-u), traps * shield)
    return rate


charged_pair = [charged_surface(t) for t in TRAPS]
assert abs(charged_pair[0](1e12) / (velocities[0] * 1e12) - 1) < 1e-3

# The example: each neglected effect added to the trap model, then all together
injection = drop(*trap_pair, **FLAT)
with_diffusion = drop(*trap_pair)
with_bulk = drop(*trap_pair, lifetime=LIFETIME, **FLAT)
with_emitter = drop(*trap_pair, emitter=EMITTER_J0, **FLAT)
with_charge = drop(*charged_pair, **FLAT)
losses = dict(lifetime=LIFETIME, emitter=EMITTER_J0)
full = [1e3 * voltage(junction_excess(r, **losses)) for r in trap_pair]
full_charged = drop(*charged_pair, **losses)
assert injection > decade
assert max(with_diffusion, with_bulk, with_emitter) < injection
assert abs(with_charge - decade) < abs(injection - decade)

ideal = [1e3 * VT * math.log(FLUX * DONORS / (v * NI**2)) for v in velocities]
bulk_velocity = W / LIFETIME
emitter_velocity = EMITTER_J0 * DONORS / (q * NI**2)

print(f"temperature: {T:.0f} K; kT/q: {1e3*VT:.3f} mV")
print(f"ideal loss per decade of S: {decade:.2f} mV")
print(f"ideal loss per decade at 330 K: {decade*330/T:.2f} mV")
print(f"donor density: {DONORS:.1e} cm^-3; intrinsic density: {NI:.1e} cm^-3")
print(f"thickness: {W*1e4:.0f} um; generation decay length: {DEPTH*1e4:.0f} um")
print(f"photocurrent: {CURRENT*1e3:.0f} mA/cm2; flux G: {FLUX:.3e} cm^-2 s^-1")
print(f"hole, electron diffusivity: {D_HOLE:.0f}, {D_ELECTRON:.0f} cm2/s")
print(f"capture coefficient: {CAPTURE:.1e} cm3/s")
for i in (0, 1):
    print(f"traps {TRAPS[i]:.0e} cm^-2: S = {velocities[i]:.0f} cm/s")
    print(f"  ideal excess G/S: {FLUX/velocities[i]:.3e} cm^-3")
    print(f"  ideal excess / doping: {FLUX/velocities[i]/DONORS:.4f}")
    print(f"  ideal Voc: {ideal[i]:.1f} mV")
    print(f"  trap model, flat profile, excess: {excess[i]:.3e} cm^-3")
    print(f"  trap model, flat profile, Voc: {1e3*voltage(excess[i]):.1f} mV")
    print(f"  S * mean depth / D: {velocities[i]*mean_depth/D_HOLE:.4f}")
    print(f"  Voc with diffusion, bulk, emitter: {full[i]:.1f} mV")
print(f"electron quasi-Fermi level shift: {electron_shift:.2f} mV")
print(f"hole quasi-Fermi level shift: {hole_shift:.2f} mV")
print(f"mean generation depth: {mean_depth*1e4:.1f} um")
print(f"diffusion velocity D/mean depth: {D_HOLE/mean_depth:.0f} cm/s")
print(f"bulk lifetime: {LIFETIME*1e3:.1f} ms; W/lifetime: {bulk_velocity:.1f} cm/s")
print(f"emitter J0: {EMITTER_J0*1e15:.0f} fA/cm2; as velocity: {emitter_velocity:.1f} cm/s")
print(f"fixed oxide charge: {OXIDE_CHARGE:.0e} cm^-2; hole shielding factor: {shield:.2f}")
print("loss of Voc for S from 100 to 1000 cm/s:")
print(f"  traps, finite injection, flat profile: {injection:.2f} mV")
print(f"  same plus diffusion: {with_diffusion:.2f} mV")
print(f"  same plus bulk only: {with_bulk:.2f} mV")
print(f"  same plus emitter only: {with_emitter:.2f} mV")
print(f"  same plus oxide charge only: {with_charge:.2f} mV")
print(f"  diffusion, bulk and emitter together: {full[0]-full[1]:.2f} mV")
print(f"  all of these and oxide charge: {full_charged:.2f} mV")
print(f"largest error from Boltzmann statistics: {1e3*degeneracy:.4f} mV")
print(f"weak-light, slow-surface numerical loss: {limit_drop:.2f} mV")
print(f"high-injection loss, doping {light:.0e} cm^-3: {high_drop:.2f} mV")
print(f"fast-surface loss, S from 1e5 to 1e6 cm/s: {fast_drop:.2f} mV")
print(f"slope test, S {s:.0f} cm/s, lifetime {tau*1e6:.0f} us: "
      f"solved {slope:.2f}, formula {slope_formula:.2f} mV/decade")
print("done: every assertion held")
```

Output:

```
temperature: 300 K; kT/q: 25.852 mV
ideal loss per decade of S: 59.53 mV
ideal loss per decade at 330 K: 65.48 mV
donor density: 3.0e+16 cm^-3; intrinsic density: 1.0e+10 cm^-3
thickness: 150 um; generation decay length: 20 um
photocurrent: 40 mA/cm2; flux G: 2.497e+17 cm^-2 s^-1
hole, electron diffusivity: 12, 28 cm2/s
capture coefficient: 1.0e-08 cm3/s
traps 1e+10 cm^-2: S = 100 cm/s
  ideal excess G/S: 2.497e+15 cm^-3
  ideal excess / doping: 0.0832
  ideal Voc: 706.8 mV
  trap model, flat profile, excess: 2.703e+15 cm^-3
  trap model, flat profile, Voc: 711.1 mV
  S * mean depth / D: 0.0166
  Voc with diffusion, bulk, emitter: 701.6 mV
traps 1e+11 cm^-2: S = 1000 cm/s
  ideal excess G/S: 2.497e+14 cm^-3
  ideal excess / doping: 0.0083
  ideal Voc: 647.3 mV
  trap model, flat profile, excess: 2.517e+14 cm^-3
  trap model, flat profile, Voc: 647.7 mV
  S * mean depth / D: 0.1660
  Voc with diffusion, bulk, emitter: 650.0 mV
electron quasi-Fermi level shift: 2.01 mV
hole quasi-Fermi level shift: 61.37 mV
mean generation depth: 19.9 um
diffusion velocity D/mean depth: 6025 cm/s
bulk lifetime: 1.0 ms; W/lifetime: 15.0 cm/s
emitter J0: 10 fA/cm2; as velocity: 18.7 cm/s
fixed oxide charge: 1e+11 cm^-2; hole shielding factor: 3.14
loss of Voc for S from 100 to 1000 cm/s:
  traps, finite injection, flat profile: 63.38 mV
  same plus diffusion: 59.83 mV
  same plus bulk only: 59.33 mV
  same plus emitter only: 58.10 mV
  same plus oxide charge only: 60.31 mV
  diffusion, bulk and emitter together: 51.54 mV
  all of these and oxide charge: 50.00 mV
largest error from Boltzmann statistics: 0.0108 mV
weak-light, slow-surface numerical loss: 59.53 mV
high-injection loss, doping 1e+13 cm^-3: 119.05 mV
fast-surface loss, S from 1e5 to 1e6 cm/s: 1.36 mV
slope test, S 200 cm/s, lifetime 100 us: solved 34.81, formula 34.81 mV/decade
done: every assertion held
```
